# Why screening raises Coulomb mobility while the normal field lowers roughness mobility

## A case with one momentum transfer

Let every collision in a silicon inversion layer transfer the same wave vector $q$, and let the electrons be dilute. Screening then divides each scattering potential by $\epsilon=1+cn$, where $n$ is the inversion density and $c$ is a constant. Scattering rates go as the square of the potential.

A fixed charge has a bare potential that does not depend on $n$. Roughness has a bare potential proportional to the normal field, which follows $N_d+n/2$, with $N_d$ the depletion density. Mobility is inverse to rate, so

$$\mu_C\propto(1+cn)^2,\qquad \mu_{SR}\propto\left(\frac{1+cn}{N_d+n/2}\right)^2 .$$

The first rises. For the second,

$$\frac{d\ln\mu_{SR}}{dn}=\frac{2c}{1+cn}-\frac{2}{2N_d+n}=\frac{2(2cN_d-1)}{(1+cn)(2N_d+n)} .$$

Both mechanisms are screened, but roughness mobility falls if $2cN_d<1$. In the example below, $\epsilon=1.135$ at $n=10^{12}$ cm⁻² and $q=0.7$ nm⁻¹, so $c\approx0.135\times10^{-12}$ cm². With $N_d=2\times10^{12}$ cm⁻², $2cN_d\approx0.54$: the field wins at this $q$. Screening is stronger at smaller $q$. In the dilute limit at $q=0.5$ nm⁻¹, $c\approx0.29\times10^{-12}$ cm² and $2cN_d\approx1.16$, so screening wins there. By $n=3\times10^{12}$ cm⁻² the gas is no longer dilute, screening grows more slowly than $n$, and the field wins at this $q$ too. The trend of the mobility therefore needs an average over $q$.

## The field that roughness feels

Take $z$ into the silicon, one occupied subband with real wave function $\psi(z)$, and a depletion field constant across the thin layer. Let $K_s$ be the relative permittivity of silicon and $G(z)=\int_z^\infty\psi^2dz'$ the fraction of electrons beyond $z$. Gauss's law gives the slope of the electron's potential energy:

$$V'(z)=\frac{e^2}{\varepsilon_0K_s}[N_d+nG(z)].$$

Since $G'=-\psi^2$ and $G(0)=1$, $\int\psi^2G\,dz=-\int GG'dz=1/2$. Hence

$$eE_{\rm eff}=\langle V'\rangle=\frac{e^2}{\varepsilon_0K_s}\left(N_d+\frac n2\right).$$

If a hard wall moves from 0 to $\Delta$ with $V$ held fixed, measure distance from the new wall. The potential becomes $V(z+\Delta)\approx V(z)+\Delta V'(z)$, and first-order perturbation theory gives $\delta E=eE_{\rm eff}\Delta$. This linear form is for small $\Delta$. In the example below at $10^{13}$ cm⁻², wall shifts of +0.4 and −0.4 nm in the fixed potential, continued linearly beyond the original wall, move the level by about +35 and −52 meV, against ±43 meV from the formula.

The same shift can be read from the wave function at the wall. Multiply $-\hbar^2\psi''/2m_z+V\psi=E\psi$ by $\psi'$ and integrate. With $\psi(0)=0$, the three terms give $\hbar^2\psi'(0)^2/4m_z-\langle V'\rangle/2=0$, so $\langle V'\rangle=\hbar^2\psi'(0)^2/2m_z$. A numerical self-consistent solution at $5\times10^{12}$ cm⁻² gives 0.695 MV/cm from the wall slope, against 0.696 from the mean force.

For the scattering integrals I use the trial profile $\psi^2=(b^3/2)z^2e^{-bz}$. Its kinetic energy is $\hbar^2b^2/8m_z$ and its mean depth $3/b$. Also $G=e^{-u}(1+u+u^2/2)$ with $u=bz$, so

$$\int G^2dz=\frac1b\int_0^\infty e^{-2u}\left(1+2u+2u^2+u^3+\frac{u^4}{4}\right)du=\frac{33}{16b}.$$

With $V(0)=0$, integration by parts gives $\langle V\rangle=\int V'G\,dz$, so the depletion term needs $\int G\,dz=3/b$ and the electron term needs $\int G^2dz$. Counting each electron pair once puts a factor 1/2 on the electron term. The energy per electron is

$$\mathcal E(b)=\frac{\hbar^2b^2}{8m_z}+\frac{3e^2}{\varepsilon_0K_sb}\left(N_d+\frac{11n}{32}\right),$$

and $d\mathcal E/db=0$ gives

$$b^3=\frac{12m_ze^2}{\varepsilon_0K_s\hbar^2}\left(N_d+\frac{11n}{32}\right).$$

This trial state does not satisfy the wall identity: its wall slope would give 1.725 MV/cm. Its roughness strength must be taken from the mean force.

## The potential of charge in the stack

The stack is silicon, an SiO2 interlayer ($K_i$, thickness $t_i$), HfO2 ($K_h,t_h$) and a metal gate. At wave vector $q$, Poisson's equation in each layer is $\phi''=q^2\phi$. Define the response $Y=K\phi'/(q\phi)$. The metal fixes $\phi=0$, so $\phi$ is a sinh in HfO2 and $Y_h=K_h\coth qt_h$. At distance $s$ into the interlayer from HfO2,

$$\phi(s)=\phi(0)\left[\cosh qs+\frac{Y_h}{K_i}\sinh qs\right].$$

Taking $K_i\phi'/(q\phi)$ at $s=t_i$, and the ratio of the end potentials, gives

$$Y=K_i\frac{K_i\tanh qt_i+Y_h}{K_i+Y_h\tanh qt_i},\qquad
T=\frac{1}{\cosh qt_i+(Y_h/K_i)\sinh qt_i}.$$

A unit charge at the silicon surface produces $e/[\varepsilon_0q(K_s+Y)]$ there and $T$ times this at the SiO2/HfO2 interface. Poisson's equation is symmetric between source and observation point, so a charge at that interface produces the same reduced potential at the silicon surface. Into silicon it decays as $e^{-qz}$, whose average over the profile is $P=[b/(b+q)]^3$. Thus

$$U_C=\frac{e^2TP}{\varepsilon_0q(K_s+Y)} .$$

Two electrons in silicon interact through

$$\frac{e^2}{2\varepsilon_0K_sq}\left[e^{-q|z-z'|}+Re^{-q(z+z')}\right].$$

Flux continuity at $z=0$ requires $K_s(1-R)=Y(1+R)$, so $R=(K_s-Y)/(K_s+Y)$. To average the first term, take twice the region $z'>z$ and set $a=b+q$:

$$F=\frac{b^6}{2}\int_0^\infty z^2e^{-2bz}\left(\frac{z^2}{a}+\frac{2z}{a^2}+\frac{2}{a^3}\right)dz=\frac{b(3a^2+3ab+2b^2)}{8a^3}.$$

The pair energy is $V_q=e^2(F+RP^2)/(2\varepsilon_0K_sq)$.

## Screening and where its growth stops

In static linear response a screened potential $U$ induces density $-\Pi U$. Hence $U=U_{\rm bare}-V_q\Pi U$, or $U=U_{\rm bare}/\epsilon$ with $\epsilon=1+V_q\Pi$. For $g=4$ spin and valley states,

$$\Pi=g\int\frac{d^2k}{(2\pi)^2}\frac{f_k-f_{k+q}}{E_{k+q}-E_k}.$$

Relabelling $k\to-k-q$ in the second term makes it equal to the first, as principal values. The denominator is $(\hbar^2/2m)(q^2+2kq\cos\varphi)$. With $u=\tan(\varphi/2)$, its angular integral, without the prefactor, is $2\pi/(q\sqrt{q^2-4k^2})$ for $2k<q$ and zero for $2k>q$. Setting $k=(q/2)\sin t$ leaves

$$\Pi=D\int_0^{\pi/2}\sin t\,f\!\left(\frac q2\sin t\right)dt,\qquad D=\frac{gm}{2\pi\hbar^2}.$$

As $q\to0$, $\Pi\to Df(0)$. Let $x=n/(Dk_BT)$. The density $n=Dk_BT\ln(1+e^{\mu_F/k_BT})$, with $\mu_F$ the Fermi level, gives $f(0)=1-e^{-x}$, so

$$\frac{d\ln\Pi}{d\ln n}=\frac{x}{e^x-1}.$$

This is 1 for a dilute gas and tends to 0 for a degenerate one. At zero temperature, collisions at the Fermi surface have $q\le2k_F$ and $\Pi=D$ throughout. Added density then no longer increases $\Pi$. Coulomb mobility can still rise because $k_F=\sqrt{\pi n}$ grows, while roughness keeps its growing field.

## The competing rates

The golden rule with $d^2k'=(m/\hbar^2)dE'd\theta$ gives, for elastic Born scattering in a parabolic band,

$$\frac1\tau=\frac{m}{\pi\hbar^3}\int_0^\pi(1-\cos\theta)\frac{W(q)}{\epsilon(q)^2}d\theta,\qquad q=2k\sin\frac\theta2 .$$

Uncorrelated charges of density $N_c$ give $W_C=N_cU_C^2$. For roughness with correlation $\Delta^2e^{-r/\Lambda}$, where $\Delta$ is now the rms height, differentiate $\int_0^\infty J_0(qr)e^{-sr}dr=(s^2+q^2)^{-1/2}$ with respect to $s$ and set $s=1/\Lambda$:

$$W_{SR}=(eE_{\rm eff})^2\frac{2\pi\Delta^2\Lambda^2}{(1+q^2\Lambda^2)^{3/2}} .$$

The current is proportional to $\int v_x^2\tau(-f')dE$, with angular average $v_x^2=E/m$; the density is proportional to $\int f\,dE=\int E(-f')dE$. Therefore

$$\mu=\frac em\frac{\int E\tau(-f')dE}{\int E(-f')dE}.$$

Through $E_{\rm eff}$ alone, $d\ln\mu_{SR}/d\ln n=-n/(N_d+n/2)$, which runs from 0 towards −2. At fixed $q$ and profile, screening contributes $+2(1-1/\epsilon)\,d\ln\Pi/d\ln n$ to either mobility. Two further parts come from occupation of larger $k$ and from the tighter profile.

## How large the effects are

The example is Si(100) at 300 K under 0.8 nm SiO2 and 2 nm HfO2, with $m_z=0.916m_0$, $m=0.19m_0$ and permittivities 11.7, 3.9 and 20. Rough typical values are $N_d=2\times10^{12}$ cm⁻², $N_c=10^{13}$ cm⁻² at the SiO2/HfO2 interface, $\Delta=0.4$ nm and $\Lambda=1.5$ nm.

From $n=10^{12}$ to $10^{13}$ cm⁻², $E_{\rm eff}$ rises from 0.387 to 1.083 MV/cm, so the bare roughness rate grows by $(1.083/0.387)^2=7.8$. At $q=0.7$ nm⁻¹, $\epsilon$ rises from 1.135 to 2.009 and returns a factor $(2.009/1.135)^2=3.1$. The net increase is a factor of 2.5. Averaged over all $q$, $\mu_{SR}$ falls by a factor of 2.8, from 4020 to 1428 cm²/Vs.

At the same $q$, the bare $U_C$ grows from 0.114 to 0.142 eV nm², because the electrons move closer to the charge. Screened, it drops from 0.100 to 0.071. With the average over $q$ and the shift to larger $k$, $\mu_C$ rises from 3980 to 17,400 cm²/Vs.

The parts of $d\ln\mu/d\ln n$ are:

| $n$ (cm⁻²), limit | screening | field | occupation | profile | total |
|---|---:|---:|---:|---:|---:|
| $10^{12}$, C | 0.42 | 0 | 0.08 | −0.06 | 0.43 |
| $10^{12}$, SR | 0.20 | −0.40 | 0.04 | 0.01 | −0.16 |
| $10^{13}$, C | 0.41 | 0 | 0.71 | −0.24 | 0.87 |
| $10^{13}$, SR | 0.39 | −1.43 | 0.16 | 0.07 | −0.81 |

At $10^{13}$ cm⁻² occupation contributes more to the local Coulomb rise than screening does. Over the whole decade screening matters more: with $\Pi$ frozen at its $10^{12}$ cm⁻² value, $\mu_C$ reaches 5700 instead of 17,400 cm²/Vs, whereas with only the occupation frozen it still reaches about 9100. For roughness, going from 5 to $10\times10^{12}$ cm⁻² lowers $\mu_{SR}$ from 2321 to 1428 cm²/Vs; with the field frozen it would rise to 3455.

With both rates summed, the mobility peaks at 1960 cm²/Vs near $2.2\times10^{12}$ cm⁻². The two limits cross earlier, near $1.0\times10^{12}$ cm⁻². If inverse mobilities are added, the peak requires $s_C/\mu_C=-s_{SR}/\mu_{SR}$, where $s$ is the logarithmic slope. At the crossing the Coulomb slope is the steeper, so the total is still rising.

## What real devices change

**Roughness electrostatics** is the largest correction computed here for roughness. A displaced boundary also displaces the field step between silicon and oxide. Let the extra potential energy be $Ae^{-qz}$ in silicon and $B$ at the oxide side, and let $S=e^2(N_d+n)/(\varepsilon_0K_s)$ be the surface slope. Continuity and flux require

$$A-B=S\Delta\left(\frac{K_s}{K_i}-1\right),\qquad -K_sA=YB,$$

so $A=S\Delta(K_s/K_i-1)Y/(Y+K_s)$, which acts on the electron with weight $P$. Electrons carried along by the boundary add $n\Delta\iint\psi^2(z)\psi^2(z')\partial_{z'}v\,dz\,dz'$, where $v$ is the pair interaction. Its direct part cancels by antisymmetry and its image part gives $-e^2nRP^2\Delta/(2\varepsilon_0K_s)$. As $q\to0$, $Y\to\infty$, $R\to-1$ and $P\to1$; the total becomes $e^2(N_d+n)\Delta/(\varepsilon_0K_i)$, the extra drop across a thicker interlayer. With these terms $\mu_{SR}$ is 2492 and 818 cm²/Vs at $10^{12}$ and $10^{13}$ cm⁻², about 40% lower, and still falling. The peak of the mobility with both rates summed then moves to about 1480 cm²/Vs near $1.3\times10^{12}$ cm⁻².

**Other subbands** hold 36% and 24% of the electrons at these densities. Using only the lowest-subband share for screening and occupation, and that subband's own mean force, gives $\mu_C=3270$ and 12,840, and $\mu_{SR}=3380$ and 977 cm²/Vs. Scattering between subbands is still left out.

**Acoustic phonons** have $W=\Xi^2k_BT\int\psi^4dz/(\rho v_s^2)$ by equipartition, with $\int\psi^4dz=3b/16$. Rough values $\Xi=12$ eV, $\rho=2330$ kg/m³ and $v_s=9000$ m/s give mobilities of about 2400 and 1800 cm²/Vs at $10^{12}$ and $10^{13}$ cm⁻². At the higher density, adding the inverses of 17,400, 818 and 1800 gives about 540 cm²/Vs. Real high-k silicon channels have electron mobilities of roughly a few hundred cm²/Vs, so the two-mechanism peak of 1960 is far too high to serve as a device prediction. Intervalley phonons and polar phonons of HfO2 are also absent, as are the electron's own image potential and its change when the boundary moves.

With $\tau$ the momentum relaxation time, $\hbar/\tau$ at $E=2k_BT$ is 3.7 meV at $10^{12}$ cm⁻² and 5.9 meV at $10^{13}$ cm⁻², against an energy of 52 meV. The level width itself follows from the rate without the factor $1-\cos\theta$. For the same two mechanisms at $E=k_BT=26$ meV, it is about 19 meV at $10^{12}$ cm⁻² and 7 meV at $10^{13}$ cm⁻². The electrostatic correction to roughness raises these widths to about 22 and 17 meV. Weak scattering is therefore doubtful for slow electrons at both densities, and the mobilities are rough estimates. At $10^{13}$ cm⁻² the SiO2 field is 5.6 MV/cm, below a rough breakdown scale of 10 MV/cm; leakage is not calculated. At 400 K both trends remain: from $10^{12}$ to $10^{13}$ cm⁻², $\mu_C$ goes from about 5600 to 21,000 and $\mu_{SR}$ from about 4800 to 1500 cm²/Vs.

## What to do about it

Before assigning a mechanism from a slope, remove the phonon contribution and ask whether the charge is fixed. Subtracting inverse mobilities does the first only roughly, because the scattering rates depend differently on energy. In this model, with charge and acoustic phonons acting together, the subtraction returns a Coulomb mobility of about 2400 instead of 3980 cm²/Vs at $10^{12}$ cm⁻², and 11,700 instead of 17,400 at $10^{13}$ cm⁻². The rise with density survives, but the values are too low. If $N_c\propto n^p$, the Coulomb slope becomes $s_C-p$. At $10^{12}$ cm⁻² in this model, traps filling with $p>0.43$ would make $\mu_C$ fall.

Where charge limits the mobility, reduce $N_c$, since $\mu_C\propto1/N_c$ in this model, or move the charge away. For large $qt_i$, $T^2$ falls as $e^{-2qt_i}$. In the example the important transfers have $qt_i$ of only about 0.5, so this form is just a guide; thickening the interlayer from 0.8 to 1.2 nm raises $\mu_C$ from 3980 to about 7200 cm²/Vs at $10^{12}$ cm⁻² and from 17,400 to about 37,000 at $10^{13}$ cm⁻². A thicker interlayer costs gate capacitance.

Where roughness limits it, reduce $\Delta$ or the field at the required $n$. Lowering $N_d$ from 2 to $1\times10^{12}$ cm⁻² at $n=10^{13}$ cm⁻² changes $N_d+n/2$ from 7 to $6\times10^{12}$ cm⁻². With screening held fixed, the roughness rate falls by $1-(6/7)^2\approx27\%$. This applies if threshold voltage and short-channel control can be kept by other means. The numerical output below gives the intermediate density as well.

## Calculated quantities

```
Temperature 300 K: kT = 25.85 meV; DOS = 1.587 /(eV nm^2)
Permittivities Si, SiO2, HfO2: 11.7, 3.9, 20.0
Thickness SiO2, HfO2: 0.8, 2.0 nm
Masses normal, in-plane: 0.916, 0.19 m0
Depletion, remote charge: 2.0e+12, 1.0e+13 cm^-2
Roughness rms, correlation length: 0.4, 1.5 nm
Sample wave-vector transfer q = 0.7 nm^-1
n = 1.0e+12 cm^-2: E_eff = 0.387 MV/cm, b = 1.736 nm^-1, mean depth = 1.73 nm
  x = n/(D kT) = 0.244; eps(q) = 1.135; U_C bare, screened = 0.1140, 0.1004 eV nm^2
  e E_eff Delta bare, screened = 15.47, 13.62 meV
  mobility Coulomb, roughness, both = 3978, 4020, 1860 cm2/Vs
n = 3.0e+12 cm^-2: E_eff = 0.541 MV/cm, b = 1.891 nm^-1, mean depth = 1.59 nm
  x = n/(D kT) = 0.731; eps(q) = 1.396; U_C bare, screened = 0.1224, 0.0877 eV nm^2
  e E_eff Delta bare, screened = 21.65, 15.51 meV
  mobility Coulomb, roughness, both = 7094, 2991, 1932 cm2/Vs
n = 1.0e+13 cm^-2: E_eff = 1.083 MV/cm, b = 2.298 nm^-1, mean depth = 1.31 nm
  x = n/(D kT) = 2.437; eps(q) = 2.009; U_C bare, screened = 0.1418, 0.0706 eV nm^2
  e E_eff Delta bare, screened = 43.30, 21.55 meV
  mobility Coulomb, roughness, both = 17354, 1428, 1288 cm2/Vs
Log slopes d ln(mobility)/d ln(n), dimensionless:
  order: screening, field, occupation, profile, total
  Coulomb, n = 1e+12 cm^-2: +0.415, +0.000, +0.079, -0.063, +0.431
  roughness, n = 1e+12 cm^-2: +0.204, -0.400, +0.035, +0.005, -0.156
  Coulomb, n = 3e+12 cm^-2: +0.536, +0.000, +0.231, -0.144, +0.623
  roughness, n = 3e+12 cm^-2: +0.361, -0.857, +0.061, +0.024, -0.411
  Coulomb, n = 1e+13 cm^-2: +0.407, +0.000, +0.705, -0.239, +0.874
  roughness, n = 1e+13 cm^-2: +0.392, -1.429, +0.160, +0.070, -0.807
Coulomb at 1e13, screening frozen at 1e12: 5699 cm2/Vs
Roughness at 5e12 cm^-2: 2321 cm2/Vs
Roughness at 1e13, field frozen at 5e12: 3455 cm2/Vs
Limits cross: n = 1.02e+12 cm^-2, 4008 cm2/Vs
Summed-rate maximum in 1e11-5e13 cm^-2: n = 2.15e+12 cm^-2, 1960 cm2/Vs
Roughness-only maximum in 1e11-5e13 cm^-2: n = 1.00e+11 cm^-2, 4595 cm2/Vs
Roughness at 1e11, 3e11 cm^-2: 4595, 4473 cm2/Vs
Matthiessen estimate at 1e13: 1319 cm2/Vs
Charge at Si surface, mobility ratio 1e13/1e12: 2.68
Wall force at 5e12 exact state, trial state, mean force: 0.695, 1.725, 0.696 MV/cm
Sizes of neglected effects:
  n = 1e+12 cm^-2: lowest-subband share = 0.643, its force/e = 0.403 MV/cm
    with that share: Coulomb, roughness = 3270, 3380 cm2/Vs
  n = 1e+13 cm^-2: lowest-subband share = 0.755, its force/e = 1.213 MV/cm
    with that share: Coulomb, roughness = 12840, 977 cm2/Vs
  roughness with electrostatic corrections at 1e12, 3e12, 1e13: 2492, 1753, 818 cm2/Vs
  phonon inputs (rough): 12.0 eV, 2330 kg/m^3, 9000 m/s
  acoustic-phonon mobility at 1e12, 1e13: 2376, 1795 cm2/Vs
  hbar/tau at E = 2kT, n = 1e12, 1e13: 3.71, 5.90 meV
  oxide barrier 3.1 eV, mass 0.5 m0 (rough): decay 0.157 nm, probability in oxide at 1e13 = 1.5e-03
  SiO2 field at 1e13 = 5.57 MV/cm
  400 K, n = 1e12 and 1e13: Coulomb 5574, 20826; roughness 4764, 1475 cm2/Vs
```
